# Correcting mean {311} rod lengths measured in (001) plan view: test program

```python
"""
Result under test: for straight rods shared equally among the six <110> lines,
with a mean length L that does not depend on direction, the mean length P
projected along [001] satisfies L = 3*(sqrt(2)-1)*P, about 1.2426*P.
Symbols: c = projected length / true length of one rod,
         lam = mean true length (nm), w = ribbon width (nm),
         s = share of rods lying in the (001) plane.
Lengths are in nm, densities per wafer area in cm^-2, the density per
habit-plane area in nm^-2, angles in degrees when printed.
"""
import itertools
import numpy as np
from scipy.integrate import quad
from scipy.stats import norm

rng = np.random.default_rng(311)
root2 = np.sqrt(2.0)


def lines_of_type(norm_squared, largest):
    """Integer vectors of given squared norm, one per antipodal pair."""
    found = []
    for v in itertools.product(range(-largest, largest + 1), repeat=3):
        if sum(x * x for x in v) == norm_squared:
            if tuple(-x for x in v) not in found:
                found.append(v)
    return np.array(found)


def projection_ratios(unit_vectors, view):
    """Projected length of unit rods, from the vector left in the image."""
    along = unit_vectors @ view
    in_image = unit_vectors - np.outer(along, view)
    return np.linalg.norm(in_image, axis=1)


# --- the six lines and their projections ---
lines = lines_of_type(2, 1)
assert len(lines) == 6
units = lines / np.linalg.norm(lines, axis=1)[:, None]
z_axis = np.array([0.0, 0.0, 1.0])
c = projection_ratios(units, z_axis)
flat = lines[:, 2] == 0
assert flat.sum() == 2
assert np.allclose(c[flat], 1.0) and np.allclose(c[~flat], 1 / root2)
mean_c = c.mean()
factor = 3 * (root2 - 1)
assert abs(1 / mean_c - factor) < 1e-12
wrong_factor = np.mean(1 / c)
assert abs(wrong_factor - (1 + 2 * root2) / 3) < 1e-12

# --- random rods: the factor must not depend on the length distribution ---
n_random = 400_000
sampled_factors = []
for name in ("uniform", "exponential"):
    if name == "uniform":
        lengths = rng.uniform(0.2, 1.8, n_random)
    else:
        lengths = rng.exponential(1.0, n_random)
    which = rng.integers(0, 6, n_random)
    ends = lengths[:, None] * units[which]
    projected = np.hypot(ends[:, 0], ends[:, 1])
    sampled_factors.append(lengths.mean() / projected.mean())
    # tolerance: several standard errors of the random sample
    assert abs(sampled_factors[-1] - factor) < 0.004
# the last sample is exponential: relative spread of projected lengths
spread = np.sqrt(35 - 24 * root2)
sampled_spread = projected.std() / projected.mean()
assert abs(sampled_spread - spread) < 0.01

# --- unequal populations, unequal lengths, one family out of contrast ---
s_example = 0.5
weights = np.where(flat, s_example / 2, (1 - s_example) / 4)
factor_half = 1 / np.sum(weights * c)
assert abs(1 / factor_half - (s_example + (1 - s_example) / root2)) < 1e-12
length_ratio = 1.5
unequal = np.where(flat, length_ratio, 1.0)
factor_unequal = unequal.mean() / np.mean(unequal * c)
assert abs(factor_unequal - factor) > 0.02
visible = np.ones(6, dtype=bool)
visible[np.flatnonzero(flat)[0]] = False
factor_hidden_mean = 1 / c[visible].mean()
factor_hidden_total = 6 / c[visible].sum()
assert abs(factor_hidden_mean - 5 / (1 + 2 * root2)) < 1e-12
assert abs(factor_hidden_total - 6 / (1 + 2 * root2)) < 1e-12


# --- tilt of the viewing direction ---
def tilted_mean(delta, azimuth):
    view = np.array([np.sin(delta) * np.cos(azimuth),
                     np.sin(delta) * np.sin(azimuth), np.cos(delta)])
    return projection_ratios(units, view).mean()


small = 0.01
for azimuth in (0.0, 0.3, np.pi / 4, 1.2):
    change = tilted_mean(small, azimuth) - mean_c
    # tolerance covers the neglected fourth-order term
    assert abs(change / (-small**2 / 12) - 1) < 0.01
tilt_deg = 10.0
tilt_factors = [1 / tilted_mean(np.radians(tilt_deg), a)
                for a in np.linspace(0, np.pi / 2, 91)]

# --- worked example: rough inputs for silicon-implanted, annealed silicon ---
measured = 20.0            # mean projected length, nm
rod_density = 5e10         # rods per cm^2
width = 4.0                # ribbon width, nm
plane_density = 5.0        # interstitials per nm^2 of habit plane
lam = factor * measured
per_nm = width * plane_density
trapped_raw = rod_density * measured * per_nm
trapped = rod_density * lam * per_nm

# --- detection limit, exponential lengths ---
limit = 2.0                # shortest projection seen, nm
x = limit / (lam * c)
seen = np.exp(-x)
seen_length = lam * c * np.exp(-x) * (1 + x)
observed_mean = seen_length.sum() / seen.sum()
lost_length = 1 - seen_length.sum() / (lam * c.sum())
num = den = 0.0
for ci in c:
    start, stop = limit / ci, 40 * lam
    num += quad(lambda q: ci * q * np.exp(-q / lam) / lam, start, stop,
                limit=200)[0]
    den += quad(lambda q: np.exp(-q / lam) / lam, start, stop, limit=200)[0]
assert abs(num / den - observed_mean) < 1e-6 * observed_mean
assert abs(1 - num / (lam * c.sum()) - lost_length) < 1e-6
limit_bias = factor * observed_mean / lam - 1

# --- finite width: corners of ribbons lying in their {311} planes ---
normals = lines_of_type(11, 3)
extras = []
for line, unit, ci, is_flat in zip(lines, units, c, flat):
    planes = [p for p in normals if p @ line == 0]
    assert len(planes) == 2
    image_direction = unit[:2] / np.linalg.norm(unit[:2])
    for plane in planes:
        across = np.cross(line, plane)
        across = across / np.linalg.norm(across)
        corners = np.array([a * lam * unit + b * width * across
                            for a in (0, 1) for b in (0, 1)])
        extent = np.ptp(corners[:, :2] @ image_direction)
        extra = extent - lam * ci
        expected = 0.0 if is_flat else 3 * width / np.sqrt(22)
        assert abs(extra - expected) < 1e-10
        extras.append(extra)
mean_extra = np.mean(extras)
width_bias = mean_extra / measured

# --- inclined rods that would reach the surface ---
depth, straggle = 60.0, 25.0      # Gaussian depth of rod centres, nm
inside = norm.cdf(depth / straggle)
reach = quad(lambda z: norm.pdf(z, depth, straggle) / inside
             * np.exp(-2 * root2 * z / lam), 0, depth + 10 * straggle,
             limit=200)[0]
centres = rng.normal(depth, straggle, n_random)
centres = centres[centres > 0]
rod_lengths = rng.exponential(lam, len(centres))
inclined_unit = units[~flat][0]
top_end = centres - 0.5 * rod_lengths * abs(inclined_unit[2])
sampled_reach = np.mean(top_end < 0)
standard_error = np.sqrt(reach * (1 - reach) / len(centres))
assert abs(sampled_reach - reach) < 5 * standard_error

# --- counting statistics ---
n_rods = 200
counting_error = spread / np.sqrt(n_rods)

print(f"Number of <110> lines: {len(lines)}")
print(f"Lines in the (001) plane: {flat.sum()}")
print(f"Projection ratio, in-plane line: {c[flat][0]:.4f}")
print(f"Projection ratio, inclined line: {c[~flat][0]:.4f}")
print(f"Mean projection ratio: {mean_c:.4f}")
print(f"Correction factor: {factor:.4f}")
print(f"Wrong factor from averaging 1/c: {wrong_factor:.4f}")
print(f"Random rods, uniform lengths, factor: {sampled_factors[0]:.4f}")
print(f"Random rods, exponential lengths, factor: {sampled_factors[1]:.4f}")
print(f"In-plane share in unequal case: {s_example:.2f}")
print(f"Factor for that share: {factor_half:.4f}")
print(f"In-plane/inclined length ratio in test case: {length_ratio:.1f}")
print(f"Factor for that length ratio: {factor_unequal:.4f}")
print(f"One in-plane family hidden, mean factor: {factor_hidden_mean:.4f}")
print(f"One in-plane family hidden, total factor: {factor_hidden_total:.4f}")
print(f"Measured mean projected length: {measured:.1f} nm")
print(f"Corrected mean length: {lam:.2f} nm")
print(f"Areal rod density: {rod_density:.1e} cm^-2")
print(f"Rod width: {width:.1f} nm")
print(f"Interstitials per habit-plane area: {plane_density:.1f} nm^-2")
print(f"Interstitials per rod length: {per_nm:.1f} nm^-1")
print(f"Trapped interstitials, uncorrected: {trapped_raw:.2e} cm^-2")
print(f"Trapped interstitials, corrected: {trapped:.2e} cm^-2")
print(f"Detection limit on projection: {limit:.1f} nm")
print(f"Observed mean projection with limit: {observed_mean:.2f} nm")
print(f"Resulting error of corrected mean: {100*limit_bias:+.1f} %")
print(f"Total projected length lost to limit: {100*lost_length:.2f} %")
print(f"Corner-to-corner extra, inclined rod: {max(extras):.2f} nm")
print(f"Corner-to-corner extra, mean: {mean_extra:.2f} nm")
print(f"Resulting error of mean length: {100*width_bias:+.1f} %")
print(f"Relative spread of projected lengths: {spread:.3f}")
print(f"Rods counted: {n_rods}")
print(f"Standard error of the mean: {100*counting_error:.1f} %")
print(f"Mean depth of rod centres: {depth:.0f} nm")
print(f"Depth spread: {straggle:.0f} nm")
print(f"Inclined rods that would reach surface: {100*reach:.1f} %")
print(f"Tilt of view: {tilt_deg:.0f} degrees")
print(f"Factor at that tilt, smallest: {min(tilt_factors):.4f}")
print(f"Factor at that tilt, largest: {max(tilt_factors):.4f}")
print("PASS")
```

Printed output:

```
Number of <110> lines: 6
Lines in the (001) plane: 2
Projection ratio, in-plane line: 1.0000
Projection ratio, inclined line: 0.7071
Mean projection ratio: 0.8047
Correction factor: 1.2426
Wrong factor from averaging 1/c: 1.2761
Random rods, uniform lengths, factor: 1.2428
Random rods, exponential lengths, factor: 1.2430
In-plane share in unequal case: 0.50
Factor for that share: 1.1716
In-plane/inclined length ratio in test case: 1.5
Factor for that length ratio: 1.2010
One in-plane family hidden, mean factor: 1.3060
One in-plane family hidden, total factor: 1.5672
Measured mean projected length: 20.0 nm
Corrected mean length: 24.85 nm
Areal rod density: 5.0e+10 cm^-2
Rod width: 4.0 nm
Interstitials per habit-plane area: 5.0 nm^-2
Interstitials per rod length: 20.0 nm^-1
Trapped interstitials, uncorrected: 2.00e+13 cm^-2
Trapped interstitials, corrected: 2.49e+13 cm^-2
Detection limit on projection: 2.0 nm
Observed mean projection with limit: 22.05 nm
Resulting error of corrected mean: +10.3 %
Total projected length lost to limit: 0.48 %
Corner-to-corner extra, inclined rod: 2.56 nm
Corner-to-corner extra, mean: 1.71 nm
Resulting error of mean length: +8.5 %
Relative spread of projected lengths: 1.029
Rods counted: 200
Standard error of the mean: 7.3 %
Mean depth of rod centres: 60 nm
Depth spread: 25 nm
Inclined rods that would reach surface: 2.1 %
Tilt of view: 10 degrees
Factor at that tilt, smallest: 1.2464
Factor at that tilt, largest: 1.2466
PASS
```
